# Wigner–Seitz Truncated Coulomb Kernel for Exact Exchange on Anisotropic Meshes: verification in Python

```python
# Wigner-Seitz (WS) truncated Coulomb kernel K(q) = int_WS exp(-i q.r)/r d^3r of a k-mesh
# supercell, built as 4 pi (1-exp(-q^2/4 alpha^2))/q^2 + FFT[erf(alpha r)/r at minimum images],
# alpha = sqrt(-ln eps)/R_in. Tested against quadrature over WS faces; exchange energy per cell
# E = -ke/(Nk^2 Omega) sum_k sum_q |rho(k,q)|^2 K(q) of a Gaussian band (phi ~ exp(-beta r^2))
# tested against a real-space integral sum for the infinite crystal, and compared with
# equal-volume sphere, inscribed sphere and probe-charge Ewald kernels.
# Lengths nm, K nm^2, energies J, ke = e^2/(4 pi eps0). Rows of A are lattice vectors.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.special import erf, erfc, eval_legendre
from scipy.integrate import quad
from scipy.spatial import HalfspaceIntersection, ConvexHull
pi = np.pi
ke = sc.e**2/(4*pi*sc.epsilon_0)/sc.nano
eV = sc.e

def lattice_sets(A):
    rmax = max(np.linalg.norm(np.array(s) @ A) for s in itertools.product((-.5, .5), repeat=3))
    n = np.ceil(2*rmax*np.linalg.norm(np.linalg.inv(A), axis=0)).astype(int)
    C = np.array(list(itertools.product(*[range(-i, i+1) for i in n]))) @ A
    d = np.linalg.norm(C, axis=1)
    C = C[(d > 1e-9) & (d <= 2*rmax+1e-9)]
    slack = (C**2).sum(1)[None, :] - C @ C.T
    np.fill_diagonal(slack, 1.0)
    return C, C[slack.min(1) > 1e-9]

def wrap(r, A):
    f = r @ np.linalg.inv(A)
    return (f-np.round(f)) @ A

def min_image(r, A, F):
    r = wrap(r, A)
    while True:
        gain = 2*r @ F.T - (F**2).sum(1)
        j = gain.argmax(1)
        move = gain[np.arange(len(r)), j] > 1e-11
        if not move.any():
            return r
        r[move] -= F[j[move]]

def over(num, den, limit):
    safe = np.where(den > 1e-12, den, 1.0)
    return np.where(den > 1e-12, num/safe, limit)

def ws_kernel(A, M, eps=1e-10, naive=False):
    C, F = lattice_sets(A)
    rin = np.linalg.norm(F, axis=1).min()/2
    al = np.sqrt(-np.log(eps))/rin
    r = np.stack(np.meshgrid(*[np.arange(x)/x for x in M], indexing='ij'), -1).reshape(-1, 3) @ A
    d = np.linalg.norm(wrap(r, A) if naive else min_image(r, A, F), axis=1)
    v = over(erf(al*d), d, 2*al/np.sqrt(pi)).reshape(M)
    m = np.stack(np.meshgrid(*[np.rint(np.fft.fftfreq(x)*x).astype(int) for x in M], indexing='ij'), -1)
    q2 = ((m @ (2*pi*np.linalg.inv(A).T))**2).sum(-1)
    K = over(-4*pi*np.expm1(-q2/(4*al**2)), q2, pi/al**2)
    K = K + abs(np.linalg.det(A))/v.size*np.fft.fftn(v).real
    return K, q2, m, rin, al, C

def face_points(A, n=48):
    F = lattice_sets(A)[1]
    hs = HalfspaceIntersection(np.c_[F, -(F**2).sum(1)/2], np.zeros(3))
    P = np.unique(np.round(hs.intersections, 11), axis=0)
    hull = ConvexHull(P)
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x+1)/2, w/2
    u, t = [z.ravel() for z in np.meshgrid(x, x, indexing='ij')]
    S, W, N = [], [], []
    for tri, eq in zip(hull.simplices, hull.equations):
        p0, p1, p2 = P[tri]
        S.append(p0 + u[:, None]*(p1-p0) + (u*t)[:, None]*(p2-p1))
        W.append(-eq[3]*np.linalg.norm(np.cross(p1-p0, p2-p1))*u*np.outer(w, w).ravel())
        N.append(np.tile(eq[:3], (len(u), 1)))
    return np.vstack(S), np.hstack(W), np.vstack(N)   # W = face distance * area element

def exact_K(A, m, fp):
    x = fp[0] @ (np.array(m) @ (2*pi*np.linalg.inv(A).T))
    y = np.where(abs(x) < 1e-3, 1.0, x)
    g = np.where(abs(x) < 1e-3, .5-x**2/8, (np.cos(y)+y*np.sin(y)-1)/y**2)
    return (fp[1]*g/np.linalg.norm(fp[0], axis=1)).sum()

print(f"ke = {ke*sc.nano:.6e} J m")
for q in (0.0, 3.0, 20.0):   # transform of erfc(alpha r)/r, alpha = 8 /nm
    num = 4*pi*quad(lambda r: r*erfc(8*r)*np.sinc(q*r/pi), 0, 1.25, epsabs=1e-13, limit=200)[0]
    assert abs(num-(4*pi*(1-np.exp(-q*q/256))/q**2 if q else pi/64)) < 1e-10
Kc = exact_K(np.eye(3), (0, 0, 0), face_points(np.eye(3)))
assert abs(Kc-(3*np.log(2+np.sqrt(3))-pi/2)) < 1e-9
print(f"cube L = 1 nm: K(0) by faces = {Kc:.6f} nm^2")

T = np.array([[1.0, 0, 0], [1.3, 0.9, 0], [0.4, -0.7, 2.6]])
print("triclinic rows (nm):", T.tolist())
FT = lattice_sets(T)[1]
pts = np.random.default_rng(1).random((500, 3)) @ T
big = np.array(list(itertools.product(range(-6, 7), repeat=3))) @ T
brute = np.linalg.norm(pts[:, None]-big[None], axis=2).min(1)
assert abs(np.linalg.norm(min_image(pts.copy(), T, FT), axis=1)-brute).max() < 1e-10
miss = np.mean(np.linalg.norm(wrap(pts, T), axis=1) > brute+1e-10)
assert miss > 0.1
fp = face_points(T)
assert abs(fp[1].sum()/3-np.linalg.det(T)) < 1e-9
KT, _, _, rT, aT, _ = ws_kernel(T, (40, 64, 112))
KN = ws_kernel(T, (40, 64, 112), naive=True)[0]
print(f"triclinic: faces {len(FT)}, R_in {rT:.4f} nm, alpha {aT:.3f} /nm, wrap misses {miss:.3f}")
for m in ((0, 0, 0), (0, 0, 1), (1, 1, 0), (1, 2, -1)):
    ex = exact_K(T, m, fp)
    assert abs(KT[m]-ex) < 1e-3*KT[0, 0, 0]
    print(f"  m={m}: K faces {ex:.5f}, FFT {KT[m]:.5f}, wrap only {KN[m]:.5f} nm^2")
assert abs(KN[0, 0, 0]-KT[0, 0, 0]) > 1e-2*KT[0, 0, 0]

a, c, beta, h0 = 0.6, 0.2, 50.0, 0.05
cell = np.array([[a, 0, 0], [-a/2, a*np.sqrt(3)/2, 0], [0, 0, c]])
Om = np.linalg.det(cell)
sup = lambda n3: np.array([2, 2, n3])[:, None]*cell
grid = lambda n3, h: (round(2*a/h), round(2*a/h), round(n3*c/h))
print(f"model: a {a} nm, c {c} nm, beta {beta} /nm^2, Omega {Om:.5f} nm^3, eps 1e-10, h {h0} nm")
print(f"overlaps: along c {np.exp(-beta*c*c/2):.4f}, in plane {np.exp(-beta*a*a/2):.3e}")
H = sup(12)
fp = face_points(H)
solid = fp[1]/np.linalg.norm(fp[0], axis=1)**3
top = abs(fp[2][:, 2]) > .5
assert abs(solid.sum()-4*pi) < 1e-9
K0 = exact_K(H, (0, 0, 0), fp)
print(f"2x2x12: K(0) faces {K0:.6f} nm^2, solid angle ends {solid[top].sum():.4f}, sides {solid[~top].sum():.4f} sr")
errs = []
for h in (0.1, 0.05, 0.025):   # grid planes parallel to side faces are h/2 apart
    Kh = ws_kernel(H, grid(12, h))[0][0, 0, 0]
    errs.append(Kh-K0)
    kink = -(h*h*solid[top].sum()+(h/2)**2*solid[~top].sum())/12
    print(f"  h {h} nm: K(0) error {errs[-1]:.4e}, kink formula {kink:.4e} nm^2")
assert abs(errs[2]/kink-1) < 0.1 and 3.4 < errs[1]/errs[2] < 4.6   # relative deviation from the kink formula falls about as h^2
Kl, _, _, rin, al_l, _ = ws_kernel(H, grid(12, 0.025), eps=1e-2)
bound = 4*pi*quad(lambda r: r*erfc(al_l*r), rin, rin+10/al_l)[0]
assert 0.1*bound < Kl[0, 0, 0]-Kh < bound
print(f"eps 1e-2: K(0) shift {Kl[0,0,0]-Kh:.4e}, bound {bound:.4e} nm^2")

nb = np.array(list(itertools.product(range(-2, 3), range(-2, 3), range(-6, 7))))
s = np.exp(-beta*((nb @ cell)**2).sum(1)/2)
nb, s = nb[s > 1e-10], s[s > 1e-10]

def overlap_k(shape):
    t = np.zeros(shape)
    np.add.at(t, tuple((nb % np.array(shape)).T), s)
    return np.fft.fftn(t).real

big_shape = np.array([8, 8, 128])
P = np.fft.ifftn(1/overlap_k((8, 8, 128))).real
look = lambda n: P[tuple(np.moveaxis(n % big_shape, -1, 0))]
js = np.array([(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1) if i*j != -1 for k in range(-20, 21)])
dk = nb[None, :]-nb[:, None]
w = look(js)[:, None, None]*look(js[:, None, None]+dk[None])*np.outer(s, s)[None]
Dv = (js[:, None, None]+dk[None]/2) @ cell
D = np.linalg.norm(Dv, axis=-1)
assert abs(w.sum()-1) < 1e-8   # hole sum rule
rb = np.sqrt(beta)
E_inf = -ke*(w*over(erf(rb*D), D, 2*rb/np.sqrt(pi))).sum()
print(f"isolated-orbital value {-2*ke*rb/np.sqrt(pi):.6e} J")
print(f"E_inf = {E_inf:.9e} J = {E_inf/eV:.7f} eV")

def energies(n3, h):
    N = np.array([2, 2, n3]); A = sup(n3); V = np.linalg.det(A)
    K, q2, m, rin, al, C = ws_kernel(A, grid(n3, h))
    S2 = overlap_k(tuple(2*N))
    I = np.indices(S2.shape); W = np.zeros(S2.shape)
    for k in itertools.product(*[range(x) for x in N]):
        mid = S2[tuple((2*k[i]+I[i]) % (2*N[i]) for i in range(3))]
        end = S2[tuple((2*k[i]+2*I[i]) % (2*N[i]) for i in range(3))]
        W += mid**2/(end*S2[2*k[0], 2*k[1], 2*k[2]])
    wq = W[tuple(np.moveaxis(m % (2*N), -1, 0))]*np.exp(-q2/(4*beta))
    rc = (3*V/(4*pi))**(1/3); eta = 4.0
    R = np.linalg.norm(C, axis=1)
    vM = (2*eta/np.sqrt(pi)+pi/(eta**2*V)-(erfc(eta*R)/R).sum()
          - over(4*pi*np.exp(-q2/(4*eta**2)), q2, 0.0).sum()/V)
    sph = lambda r: over(4*pi*(1-np.cos(np.sqrt(q2)*r)), q2, 2*pi*r*r)
    Ks = (K, sph(rc), sph(rin), over(4*pi+0*q2, q2, V*vM))
    E = np.array([-ke*(wq*x).sum()/(N.prod()**2*Om) for x in Ks])
    return E, V, rc, rin, al, vM, R, K[0, 0, 0]

res = {n: energies(n, h0) for n in (6, 8, 12, 16, 24, 32, 64)}
print("N3, L3 nm, Rc nm | E-E_inf (J): WS, equal sphere, inscribed, Ewald")
for n, r in res.items():
    e = r[0]-E_inf
    print(f"{n:2d} {n*c:5.1f} {r[2]:.4f} | " + " ".join(f"{x:+.3e}" for x in e))
    if n >= 16:
        assert abs(e[0]) < 1e-5*eV and abs(e[1:]).min() > 100*abs(e[0])
E, V, rc, rin, al, vM, R, K00 = res[64]
err = E-E_inf
print(f"2x2x64: V {V:.4f} nm^3, R_in {rin:.3f} nm, alpha {al:.4f} /nm, erfc(alpha R_in) {erfc(al*rin):.2e}")
print(f"2x2x64: K_WS(0) {K00:.4f} nm^2, v_M {vM:.4f} /nm")
print("2x2x64 errors (eV): " + " ".join(f"{x/eV:+.3e}" for x in err))
rate = np.log(abs(res[12][0][0]-E[0])/abs(res[16][0][0]-E[0]))/(4*c)
assert abs(rate/(beta*c/2)-1) < 0.15   # prefactor has 1/L^2 terms
print(f"WS decay rate N3 12->16: {rate:.3f} /nm, beta c/2 = {beta*c/2:.3f} /nm")
p_sph = -ke*(1/R[R < rc]).sum()
assert abs(err[1]/p_sph-1) < 1e-2
print(f"images inside Rc: {(R < rc).sum()}, predicted sphere error {p_sph:+.4e} J")
tail = over((erfc(rb*(rin-D))-erfc(rb*(rin+D)))/2, D, 2*rb/np.sqrt(pi)*np.exp(-beta*rin**2))
p_in = ke*(w*tail).sum()
assert abs(err[2]-p_in) < 1e-5*eV and abs(res[24][0][2]-E[2]) < 1e-6*eV
print(f"predicted inscribed error {p_in:+.4e} J")
ij = np.indices((481, 481)).reshape(2, -1).T-240
Rp = np.linalg.norm(ij @ (2*cell[:2]), axis=1)
Rm = 400*a; Rp = Rp[(Rp > 1e-9) & (Rp < Rm)]
z2 = (w*(Dv[..., 2]**2+1/(2*beta))).sum()
u = 2*pi*z2/V
print(f"<s_z^2> {z2:.6f} nm^2, background term {u:.5e} /nm")
for l in (2, 4, 6):   # Gaussian smearing leaves harmonic polynomials unchanged
    Z = (Rp**-(l+1.0)).sum()+2*pi/(4*Om/c*(l-1)*Rm**(l-1))
    mom = (w*D**l*eval_legendre(l, over(Dv[..., 2], D, 0.0))).sum()
    u += eval_legendre(l, 0.0)*Z*mom
    print(f"  l {l}: Z {Z:.4f} nm^-{l+1}, moment {mom:.4e} nm^{l}, term {eval_legendre(l,0.0)*Z*mom:+.3e} /nm")
assert abs(err[3]/(-ke*u)-1) < 0.03   # omitted l >= 8 terms, about 0.5 percent
print(f"predicted Ewald error {-ke*u:+.4e} J")
dE = {}
for n in (6, 24):
    r1, r2 = energies(n, 0.04), energies(n, 0.03)
    dE[n] = abs(r1[0][0]-r2[0][0])
    print(f"N3 {n}, h 0.04->0.03 nm: |dE_WS| {dE[n]:.2e} J, rel. dK(0) {abs(r1[7]/r2[7]-1):.2e}")
assert dE[24] < 1e-7*eV and dE[6] > 10*dE[24] and abs(r1[7]/r2[7]-1) > 1e-6
print("checks complete")
```

It prints:

```
ke = 2.307078e-28 J m
cube L = 1 nm: K(0) by faces = 2.380077 nm^2
triclinic rows (nm): [[1.0, 0.0, 0.0], [1.3, 0.9, 0.0], [0.4, -0.7, 2.6]]
triclinic: faces 14, R_in 0.4743 nm, alpha 10.116 /nm, wrap misses 0.470
  m=(0, 0, 0): K faces 3.77309, FFT 3.77309, wrap only 3.39806 nm^2
  m=(0, 0, 1): K faces 1.22239, FFT 1.22239, wrap only 1.07258 nm^2
  m=(1, 1, 0): K faces 0.34686, FFT 0.34686, wrap only 0.45591 nm^2
  m=(1, 2, -1): K faces 0.23086, FFT 0.23086, wrap only 0.15509 nm^2
model: a 0.6 nm, c 0.2 nm, beta 50.0 /nm^2, Omega 0.06235 nm^3, eps 1e-10, h 0.05 nm
overlaps: along c 0.3679, in plane 1.234e-04
2x2x12: K(0) faces 4.659314 nm^2, solid angle ends 1.4388, sides 11.1275 sr
  h 0.1 nm: K(0) error -3.4747e-03, kink formula -3.5173e-03 nm^2
  h 0.05 nm: K(0) error -8.7667e-04, kink formula -8.7932e-04 nm^2
  h 0.025 nm: K(0) error -2.1966e-04, kink formula -2.1983e-04 nm^2
eps 1e-2: K(0) shift 2.5203e-04, bound 1.0944e-03 nm^2
isolated-orbital value -1.840782e-18 J
E_inf = -1.976665839e-18 J = -12.3373778 eV
N3, L3 nm, Rc nm | E-E_inf (J): WS, equal sphere, inscribed, Ewald
 6   1.2 0.7096 | -3.389e-22 -1.152e-21 -2.076e-22 -1.013e-20
 8   1.6 0.7810 | -3.736e-23 -2.888e-23 +3.346e-22 -7.445e-21
12   2.4 0.8940 | -7.350e-25 -1.310e-21 +3.616e-22 -4.989e-21
16   3.2 0.9840 | -1.706e-25 -1.815e-20 +3.619e-22 -3.777e-21
24   4.8 1.1264 | -1.607e-25 -2.680e-19 +3.619e-22 -2.567e-21
32   6.4 1.2397 | -1.607e-25 -7.552e-19 +3.619e-22 -1.961e-21
64  12.8 1.5620 | -1.607e-25 -1.153e-18 +3.619e-22 -1.053e-21
2x2x64: V 15.9626 nm^3, R_in 0.600 nm, alpha 7.9975 /nm, erfc(alpha R_in) 1.15e-11
2x2x64: K_WS(0) 8.7557 nm^2, v_M -7.2373 /nm
2x2x64 errors (eV): -1.003e-06 -7.199e+00 +2.259e-03 -6.572e-03
WS decay rate N3 12->16: 5.079 /nm, beta c/2 = 5.000 /nm
images inside Rc: 6, predicted sphere error -1.1535e-18 J
predicted inscribed error +3.6210e-22 J
<s_z^2> 0.010000 nm^2, background term 3.93620e-03 /nm
  l 2: Z 6.3855 nm^-3, moment 3.8077e-16 nm^2, term -1.216e-15 /nm
  l 4: Z 2.7175 nm^-5, moment 6.8696e-04 nm^4, term +7.000e-04 /nm
  l 6: Z 1.7290 nm^-7, moment 1.7418e-04 nm^6, term -9.411e-05 /nm
predicted Ewald error -1.0479e-21 J
N3 6, h 0.04->0.03 nm: |dE_WS| 6.93e-25 J, rel. dK(0) 1.15e-04
N3 24, h 0.04->0.03 nm: |dE_WS| 2.42e-29 J, rel. dK(0) 3.36e-05
checks complete
```
